# Magnetic force theorem for anisotropy energy in the PAW method, part 2

Turning the spin axis $\mathbf n$ changes the free energy through spin-orbit coupling. The question is how well one diagonalization per axis, at frozen potentials, reproduces the self-consistent change. Each $\mathbf n$ is a rotation axis of the system, and states are invariant under joint rotations of space and spin about it, so the net moment has no transverse part. "Scalar" means without spin-orbit coupling.

In the projector augmented-wave (PAW) method, smooth spinors $\tilde\psi_n$ have levels $\varepsilon_n$, Fermi occupations $f_n$ and chemical potential $\mu$. The density matrix is $P=\sum_nf_n|\tilde\psi_n\rangle\langle\tilde\psi_n|$ and the overlap is $S=1+\sum_{ij}|p_i\rangle q_{ij}\langle p_j|$, with projectors $p_i$ and overlap charges $q_{ij}$. With $\sigma_0$ the unit matrix and $\sigma_{1,2,3}$ the Pauli matrices,

$$
\tilde\rho_s(\mathbf r)=\sum_nf_n\tilde\psi_n^\dagger(\mathbf r)\sigma_s\tilde\psi_n(\mathbf r),\qquad
\rho^s_{ij}=\sum_nf_n\langle\tilde\psi_n|p_i\rangle\sigma_s\langle p_j|\tilde\psi_n\rangle .
$$

Here $s=0$ is charge; the others are spin. The scalar energy is $\mathrm{Tr}\,Ph+F[\rho]$, with $h$ fixed and $F$ the interaction functional, whose second derivative is $K$. The scalar reference has density matrix $P_0$ and Hamiltonian $H_0=h+\hat v_0$, where $\hat v_0$ is the operator of the potentials $v_0$. Spin-orbit coupling adds

$$
V_{so}=\tfrac12\sum_{ij}|p_i\rangle\,\xi_{ij}\,\mathbf L_{ij}\cdot\boldsymbol\sigma\,\langle p_j| ,
$$

with fixed radial integrals $\xi_{ij}$ and angular-momentum matrices $\mathbf L_{ij}$. $T$ is the smearing energy, with Boltzmann's constant absorbed, and the entropy is

$$
\mathcal S=-\sum_n\left[f_n\ln f_n+(1-f_n)\ln(1-f_n)\right].
$$

The constant that is the same for all axes, the nonlinear part of $F$, the bounds and the theorem are

$$
F[\rho_0]-v_0\cdot\rho_0 \tag{3}
$$

$$
W(\rho)=F[\rho]-F[\rho_0]-v_0\cdot(\rho-\rho_0). \tag{6}
$$

$$
-W(\rho_f)\le A^H_{\mathbf n}-A_{\mathbf n}\le-W(\rho_*). \tag{7}
$$

$$
\Omega_{\mathbf n}-\Omega_{\mathbf n'}
=A_{\mathbf n}-A_{\mathbf n'}+O(\delta^2), \tag{8}
$$

where $\delta$ stands for the changes $\rho_f-\rho_0$ and $\rho_*-\rho_0$ on either axis.

The numerical example is a model p shell with two electrons in an orthorhombic field.

## The size of the error and its dependence on the coupling

The first half compared $A_{\mathbf n}$, the self-consistent free energy for spin axis $\mathbf n$, with $\Omega_{\mathbf n}=\sum f\varepsilon-T\mathcal S$, the band free energy at frozen smooth potential and frozen scalar $D_{ij}$. The set $\rho$ contains the smooth densities $\tilde\rho_s$ and on-site occupancies $\rho^s_{ij}$; $v=\partial F/\partial\rho$ contains $\tilde v_s$ and $D^s_{ij}$, and the dot pairs them. The subscripts $0$, $f$ and $*$ denote the rotated reference without spin-orbit coupling, the frozen-potential state and the self-consistent state. Adding the axis-independent constant $F[\rho_0]-v_0\cdot\rho_0$ to $\Omega_{\mathbf n}$ gives $A^H_{\mathbf n}$, whose error lies between $-W(\rho_f)$ and $-W(\rho_*)$, with $W$ the part of $F$ beyond linear order around $\rho_0$.

The bound proves that the error is quadratic. Its leading value follows from linear response, provided that a gap or a finite $T$ makes the response smooth. Put $\delta_f=\rho_f-\rho_0$, $\delta_*=\rho_*-\rho_0$ and $w=v_*-v_0$. Regard the band free energy, with $V_{so}$ included, as a functional $\Omega[v]$. Because $P$ minimizes it, a small change of $v$ changes $\Omega$ to first order through the explicit term alone, so $d\Omega=\rho\cdot dv$. With $\chi=d\rho/dv$ at fixed electron number,

$$
\Omega[v_*]=\Omega[v_0]+w\cdot\rho_f+\tfrac12w\cdot\chi w,\qquad
\delta_*=\delta_f+\chi w ,
$$

up to terms of third order in the energy and second order in the density. The self-consistent energy is $A=\Omega[v_*]+F[\rho_*]-v_*\cdot\rho_*$. Since $w=K\delta_*$ to leading order, the last two terms are

$$
\begin{aligned}
F[\rho_*]&=F[\rho_0]+v_0\cdot\delta_*+\tfrac12w\cdot\delta_*,\\
v_*\cdot\rho_*&=v_0\cdot\rho_0+v_0\cdot\delta_*+w\cdot\rho_0+w\cdot\delta_* .
\end{aligned}
$$

Subtract $A^H=\Omega[v_0]+F[\rho_0]-v_0\cdot\rho_0$ and use $\chi w=\delta_*-\delta_f$:

$$
\begin{aligned}
A-A^H&=w\cdot(\rho_f-\rho_0)+\tfrac12w\cdot(\delta_*-\delta_f)-\tfrac12w\cdot\delta_*\\
&=\tfrac12w\cdot\delta_f .
\end{aligned}
$$

Written out in PAW quantities, the error is

$$
A^H-A\simeq-\frac12\left[\sum_s\int\delta\tilde v_s\,\delta\tilde\rho_s\,d^3r
+\sum_{s,ij}\delta D^s_{ij}\,\delta\rho^s_{ij}\right]. \tag{9}
$$

The potential changes are the self-consistent ones and the density changes are those of the frozen diagonalization. The smooth grid and the atomic spheres contribute on the same footing.

How large these changes are depends on the symmetry of the spin-orbit operator. Choose spin axes $\mathbf e_1,\mathbf e_2,\mathbf n$ and write $V_{so}=\frac12(\Lambda_1\sigma_1+\Lambda_2\sigma_2+\Lambda_n\sigma_n)$. Without spin-orbit coupling the orbitals of each spin can be chosen real; in a crystal this means combining $\mathbf k$ and $-\mathbf k$. Angular momentum is $-i\,\mathbf r\times\nabla$, so in real orbitals each $\Lambda_k$ is imaginary. Being Hermitian, it is also antisymmetric: $\Lambda_k=iM_k$ with $M_k$ real and antisymmetric.

Pass to the orthonormal coordinates used above, with $P$ standing for $S^{1/2}PS^{1/2}$ and each Hamiltonian term, including $V_{so}$, multiplied by $S^{-1/2}$ on both sides. There the density matrix commutes with its Hamiltonian. To first order in $V_{so}$, at fixed potentials, this reads $[\delta P,H_0]+[P_0,V_{so}]=0$, and its matrix elements give

$$
\delta P_{ab}=c_{ab}(V_{so})_{ab},\qquad
c_{ab}=\frac{f_a-f_b}{\varepsilon_a-\varepsilon_b}, \tag{10}
$$

with the derivative of the Fermi function as the limit for equal energies. Diagonal elements of $V_{so}$ vanish by antisymmetry. A nondegenerate level is therefore not shifted at first order. A degenerate group can split at first order, but its shifts add up to the trace of $V_{so}$ in the group, which is zero, so the chemical potential has no first-order shift.

For two states of equal spin, $c_{ab}$ is symmetric and $(V_{so})_{ab}$ antisymmetric. The density change $\sum_{ab}\phi_a(\mathbf r)\,\delta P_{ab}\,\phi_b(\mathbf r)$ then vanishes, where $\phi_a$ now denotes these real orbitals. The same cancellation removes the real symmetric part of $\rho_{ij}$. An imaginary antisymmetric part remains, which describes orbital motion, but a functional of the densities does not see it, since real partial waves enter the on-site density as symmetric products. Charge and longitudinal spin therefore change first at order $\xi^2$, where $\xi$ is the overall strength of the coupling.

Between opposite spins, the matrix element is

$$
(V_{so})_{a\uparrow,b\downarrow}=\tfrac12(\Lambda_1-i\Lambda_2)_{ab}
=\tfrac12(iM_1+M_2)_{ab}.
$$

The transverse spin densities are $m_1=2\,\mathrm{Re}\,\delta P_{\uparrow\downarrow}$ and $m_2=-2\,\mathrm{Im}\,\delta P_{\uparrow\downarrow}$, taken at one point $\mathbf r$, so that

$$
m_1=\sum_{ab}c_{a\uparrow,b\downarrow}(M_2)_{ab}\phi_{a\uparrow}\phi_{b\downarrow},\qquad
m_2=-\sum_{ab}c_{a\uparrow,b\downarrow}(M_1)_{ab}\phi_{a\uparrow}\phi_{b\downarrow}.
$$

Exchanging the labels $a$ and $b$ now exchanges which orbital carries which spin, and $c_{a\uparrow,b\downarrow}$ is in general not symmetric. The local transverse magnetization can be of order $\xi$, even though symmetry forbids a net transverse moment.

The anisotropy itself starts at order $\xi^2$, since the first-order energy $\mathrm{Tr}\,P_0V_{so}$ vanishes. Integrating $d\Omega=\mathrm{Tr}\,P\,dV_{so}$ over the coupling strength gives the second-order term $\frac12\sum_{ab}c_{ab}|(V_{so})_{ab}|^2$. By (9), a noncollinear functional generally has an error of order $\xi^2$ as well. The theorem is still correct to first order in the density change, but its relative error need not vanish as $\xi\to0$. If the functional sees only charge and longitudinal spin, the changes that count are of order $\xi^2$, the error is of order $\xi^4$, and the relative error falls as $\xi^2$.

This last advantage is lost for a cubic system. In the second-order energy, the equal-spin part is quadratic in the components of $\mathbf n$. The spin-flip part contains $|iM_1+M_2|^2=M_1^2+M_2^2$, a sum over the two directions normal to $\mathbf n$; it equals a trace minus another quadratic form in $\mathbf n$. Cubic symmetry makes every such form isotropic. At third order each term contains either $\Lambda_n$ three times, or $\Lambda_n$ once with one spin flip $\Lambda_1-i\Lambda_2$ and its reverse $\Lambda_1+i\Lambda_2$. In lattice components the pair of flips carries the factor $\delta_{ij}-n_in_j+i\epsilon_{ijk}n_k$, so the term is a polynomial in $\mathbf n$ of degree at most three. Time reversal leaves the energy unchanged under $\mathbf n\to-\mathbf n$, so only the part of degree two survives, and it is again isotropic. The anisotropy then starts no earlier than $\xi^4$, the order at which the longitudinal functional also has its error.

The numerical example follows these orders in a small PAW model with round parameters. Its smooth basis consists of the functions $x_ie^{-ar^2}$ with $a=0.3$ and $0.9$ Å$^{-2}$, and its normalized projectors are proportional to $x_ie^{-br^2}$ with $b=0.6$ Å$^{-2}$. The external field is $0.3y^2+0.9z^2$ eV, with lengths in Å. The overlap charge is $q_{ij}=0.2\,\delta_{ij}$, and a fixed on-site term of $-2$ eV acts through the projectors. A contact interaction replaces the Coulomb and exchange-correlation energies:

$$
\begin{aligned}
F={}&\tfrac12\int\left(Un^2-J|\tilde{\mathbf m}|^2\right)d^3r\\
&+\int\frac{d\Omega_r}{4\pi}\left[\tfrac12U_1n_1^2
-J_1\left(\sqrt{1+|\mathbf m_1|^2}-1\right)\right].
\end{aligned}
$$

Here $n$ is the smooth plus compensation charge density, where the compensation charge has the shape $e^{-cr^2}$ with $c=1$ Å$^{-2}$, $\tilde{\mathbf m}$ is the smooth spin density, and $n_1,\mathbf m_1$ are the angular densities $3\sum_{ij}\rho_{ij}^s\hat x_i\hat x_j$ made from the on-site occupancies; $d\Omega_r$ is an element of solid angle. The constants are $U=60$ and $J=40$ eV Å$^3$, $U_1=0.5$ and $J_1=1.5$ eV. The functional is invariant under spin rotation and not purely quadratic. Its potentials passed a finite-difference test at a noncollinear density.

With $T=0.1$ eV, the scalar state has a moment of 2.00 Bohr magnetons. The smooth charge of 1.760 and the augmentation charge of 0.240 add up to the two electrons. The levels at 5.05, 5.51 and 6.27 eV have occupations 0.9998, 0.977 and 0.023, so Fermi occupations can respond to the coupling.

For $\xi=0.3$ eV the frozen band free energies are 10.53781 eV along $x$ and 10.55092 eV along $z$. Their difference is

$$
10.55092-10.53781=0.01311\ \mathrm{eV},
$$

or 0.01312 eV before rounding, equal to $4.8\times10^{-4}$ hartree. The self-consistent energies with the noncollinear functional are 9.78529 and 9.79684 eV, and differ by 0.01155 eV. The band energies lie about 0.75 eV above the total energies. Apart from the small errors $A^H-A$, this offset is minus the constant (3), which drops out of the difference between axes. The integrals were evaluated on a Cartesian grid of spacing 0.5 Å and an $8\times16$ angular mesh. With converged integrals the band free energies rise by about $5\times10^{-5}$ eV and the self-consistent energies by about $2\times10^{-5}$ eV, while the differences between axes and the errors quoted below keep the digits shown.

The errors $A^H-A$ are $0.913\times10^{-3}$ eV along $x$ and $2.477\times10^{-3}$ eV along $z$. They cancel in part, leaving

$$
(2.477-0.913)\times10^{-3}=1.56\times10^{-3}\ \mathrm{eV},
$$

which is 14% of the self-consistent anisotropy. Formula (9) gives $0.912\times10^{-3}$ and $2.475\times10^{-3}$ eV. The bounds (7) are wider: for $x$ they run from $0.63\times10^{-3}$ to $1.33\times10^{-3}$ eV. For the smaller difference between $y$ and $x$, the frozen value is 0.00386 eV against 0.00312 eV, an error of 24%.

The positive sign of $A^H-A$ can be traced to the transverse spin. In the contact term, a transverse change contributes $-\frac12J|\delta\tilde{\mathbf m}_\perp|^2$ to $W$. On site, the second derivative across the magnetization is $-J_1/\sqrt{1+|\mathbf m_1|^2}$, also negative. Such changes make $W$ negative, and by (7) the frozen estimate then lies above the self-consistent energy. Along $x$ the largest transverse change of an on-site occupancy is 0.022, against 0.008 for charge and longitudinal spin.

Now let $F$ see only the spin component along $\mathbf n$. The frozen potential does not change: a half-turn of the spins about $\mathbf n$ leaves the collinear reference and $F$ unchanged but reverses a transverse variation, so the transverse derivative of $F$ is zero there. The frozen anisotropy is the same 0.01312 eV, while the self-consistent one becomes 0.01310 eV. The error is $2.2\times10^{-5}$ eV, or 0.17%. This is agreement with a different, restricted functional; it does not make the frozen result a better approximation to the noncollinear one.

The powers of $\xi$ were tested along $x$ between 0.02 and 0.04 eV. Charge and longitudinal spin change with power 2.01, and transverse spin with power 0.99. The error of the noncollinear functional has power 1.98, and that of the longitudinal functional 4.01, as derived.

Weak coupling also shows what is lost when the conditions of the theorem are relaxed. At $\xi=0.04$ eV the longitudinal functional gives a self-consistent anisotropy of $2.205\times10^{-4}$ eV between $z$ and $x$, and the frozen band free energy misses it by $7\times10^{-9}$ eV. If the entropy term is omitted, the error is $6.4\times10^{-5}$ eV, or 29%. The reason is that $\partial\mathcal S/\partial f=\ln[(1-f)/f]=(\varepsilon-\mu)/T$ for Fermi occupations, so

$$
\delta(T\mathcal S)=\sum_n(\varepsilon_n-\mu)\,\delta f_n ,
$$

which is linear in the occupation changes. In a finite basis $\mathcal S$ is bounded, so $T\mathcal S$ vanishes as $T\to0$ and the plain band sum becomes sufficient there.

If instead the band free energies are taken at the self-consistent potentials, without their own double-counting terms, the error is $1.2\times10^{-5}$ eV, or 5%. The band energy then contains the extra term $w\cdot\rho_f$, which is linear in the potential change. The same holds if $\tilde v$ is frozen but $D_{ij}$ is updated: the term $\sum\delta D^s_{ij}\rho^s_{ij}$ is linear, and nothing in the band energy cancels it. The smooth potential and the scalar $D_{ij}$ must be frozen together, because together they form the derivative of one functional. The numerical output lists the energies and errors for all three axes, the bounds for the noncollinear functional on each axis, and the largest on-site occupancy changes for the $x$ axis.

## Computed values

```
hbar^2/2m = 3.8100 eV A^2
smooth exponents = (0.3, 0.9) 1/A^2; projector 0.6 1/A^2
crystal field x,y,z = [0.  0.3 0.9] eV/A^2
contact U, J = 60.0, 40.0 eV A^3; on-site U1, J1 = 0.5, 1.5 eV
overlap q = 0.2; fixed on-site term = -2.0 eV
electrons = 2.0; kT = 0.1 eV; SOC xi = 0.3 eV
smooth charge = 1.75966; augmentation charge = 0.24034
scalar moment = 2.00000 Bohr magnetons
scalar levels (eV): [5.0485 5.5139 6.266  8.061  8.0911 8.5407]
their occupations: [0.99978 0.97737 0.02285 0.      0.      0.     ]
scalar free energy = 9.806120 eV
dF/dR test: numeric -12.412031, analytic -12.412035 eV
axis x: frozen band free energy = 10.537806 eV
  self-consistent A, noncollinear = 9.785286 eV
  A_H-A = 9.132e-04; leading formula 9.122e-04 eV
  bounds on A_H-A: 6.319e-04 to 1.327e-03 eV
  longitudinal functional: A = 9.786228 eV, A_H-A = -2.918e-05 eV
axis y: frozen band free energy = 10.541665 eV
  self-consistent A, noncollinear = 9.788406 eV
  A_H-A = 1.651e-03; leading formula 1.650e-03 eV
  bounds on A_H-A: 1.031e-03 to 2.680e-03 eV
  longitudinal functional: A = 9.790060 eV, A_H-A = -2.348e-06 eV
axis z: frozen band free energy = 10.550924 eV
  self-consistent A, noncollinear = 9.796839 eV
  A_H-A = 2.477e-03; leading formula 2.475e-03 eV
  bounds on A_H-A: 1.669e-03 to 3.683e-03 eV
  longitudinal functional: A = 9.799324 eV, A_H-A = -7.342e-06 eV
E(z)-E(x): frozen = 0.013118 eV = 4.8206e-04 Ha
  self-consistent noncollinear = 0.011554 eV, frozen minus this = 1.564e-03 eV
  self-consistent longitudinal = 0.013096 eV, frozen minus this = 2.183e-05 eV
E(y)-E(x): frozen = 0.003859 eV = 1.4180e-04 Ha
  self-consistent noncollinear = 0.003121 eV, frozen minus this = 7.380e-04 eV
  self-consistent longitudinal = 0.003832 eV, frozen minus this = 2.683e-05 eV
axis x, largest on-site change: charge/longitudinal spin 0.00815, transverse 0.02158
weak SOC: xi = 0.02 and 0.04 eV, axis x
power of xi, charge/longitudinal change = 2.006
power of xi, transverse change = 0.994
power of xi, error of noncollinear functional = 1.982
power of xi, error of longitudinal functional = 4.011
E(z)-E(x) at xi = 0.04 eV, longitudinal functional:
  self-consistent = 2.2053e-04 eV
  error of frozen band free energy = 6.834e-09 eV
  error without entropy term = 6.435e-05 eV
  error with unfrozen potential = 1.158e-05 eV
```
